Choosing cutoff, tolerance and nodes for the discrete Lehmann representation

**The decision**

A finite-temperature Green's-function calculation that stores G and Σ in the discrete Lehmann representation (DLR) asks for two numbers: an energy window ω_max, which enters as Λ = βω_max, and a tolerance ε. Together with a fine grid and a rule for the candidate frequencies, both specified below, they fix r real poles, r imaginary times and r Matsubara frequencies, and the Dyson equation is solved at those points alone. The two possible mistakes cost very different amounts. At ε = 10⁻¹⁰ and for Λ from 10² to 10⁵, a tenfold wider window adds about 24 poles. A window that covers the orbital energies of water but not the poles of its second-order self-energy raises the absolute error of Σ(τ) from 1.3×10⁻¹² to 4.9×10⁻⁶ Ha². Apart from one rounded experimental value and a few order-of-magnitude side remarks, the numbers come from the numerical output below or follow from it by arithmetic.

**Conventions**

Units are Hartree atomic units, the particles are fermions, and energies are measured from the chemical potential μ. For 0 < τ < β,

G(τ) = −∫ρ(ω) K(τ/β, βω) dω,  K(t,x) = e^(−xt)/(1+e^(−x))  (1)

with t = τ/β in [0,1] and x = βω. The single assumption is that ρ is a measure of finite total variation ∫|ρ| that vanishes for |ω| > ω_max, so |x| ≤ Λ. It may be signed, as for off-diagonal elements. Multiplying numerator and denominator of K(1−t,−x) = e^(x(1−t))/(1+e^x) by e^(−x) gives K(1−t,−x) = K(t,x). This form is used for x < 0, with 1−t stored separately, so that no exponential overflows and no digits are lost near t = 1.

With ν_n = (2n+1)π/β and ν̃ = βν one has e^(iν̃) = −1, so

∫₀¹ e^(iν̃t) K dt = (−e^(−x) − 1)/[(iν̃−x)(1+e^(−x))] = −1/(iν̃−x)  (2)

Since dτ = β dt, G(iν) = ∫₀^β e^(iντ)G dτ = ∫ρ/(iν−ω); the signs in (1) and (2) cancel. The DLR replaces ρ by r point masses g_k at ω_k = x_k/β:

G(τ) ≈ −Σ_k g_k K(τ/β, x_k),  G(iν) ≈ Σ_k g_k/(iν−ω_k)  (3)

The same g_k serve both forms, so no numerical Fourier transform is needed.

**The fine grid**

K varies in x on every scale from 1 to Λ, and near t = 0 and t = 1 on scales down to 1/Λ. Let m = ⌈log₂Λ⌉ ≥ 1. The x panels have edges 0, ±Λ2^(−m), …, ±Λ/2, ±Λ; the t panels have edges 0, 2^(−m), …, 1/4, 1/2 and their mirror images about 1/2. Each panel carries the p zeros of the Chebyshev polynomial T_p.

Map a panel to u in [−1,1] and put u = (s+1/s)/2, so that T_k = (s^k+s^(−k))/2. The circle |s| = ϱ maps to an ellipse with semi-axes (ϱ ± 1/ϱ)/2. If F is analytic with |F| ≤ M inside it, the coefficients of F = Σa_kT_k are a_k = (1/πi)∮F s^(−k−1)ds, so |a_k| ≤ 2Mϱ^(−k). Degrees k < p are interpolated without error. At the nodes u = cos θ with cos pθ = 0, the identity cos kθ + cos(2p−k)θ = 2cos pθ cos(k−p)θ = 0 folds each T_k with k ≥ p, repeatedly if needed, onto ± a T of degree below p or onto zero. Each such term errs by at most 2|a_k|, and the geometric sum is

δ = Σ_(k≥p) 4Mϱ^(−k) = 4Mϱ^(−(p−1))/(ϱ−1)  (4)

Take ϱ = 2+√3, with semi-axes 2 and √3 half-widths. On an x panel [a,2a] with a > 1/2 the ellipse has Re x ≥ 3a/2 − a = a/2 > 1/4, so |e^(−xt)| ≤ 1 and |1+e^(−x)| ≥ 1−e^(−1/4). On the inner panel [0,a₀], a₀ ≤ 1, Re x ≥ −1/2 and |Im x| ≤ √3/2 < π/2, so Re e^(−x) > 0, the denominator exceeds 1 and |K| ≤ e^(1/2). On a t panel [b,2b], b ≤ 1/4, Re t lies in [b/2, 5b/2], inside [0,1], and |K| ≤ 1. On the inner t panel, of width at most 1/Λ, Re t ≥ −1/(2Λ) and |K| ≤ e^(1/2). The symmetry of K covers the other panels. Because 1−e^(−1/4) < 1/4, M = 1/(1−e^(−1/4)) exceeds 4 and serves for all panels.

Interpolation in x writes K as a sum of N = 2(m+1)p products K(t,x_j)ℓ_j(x) with error δ, ℓ_j being the Lagrange polynomials of the panel containing x. Since p grows as log(1/δ), O(log Λ · log(1/δ)) poles suffice. The bound (4) is loose: at p = 12 it is 3.4×10⁻⁶ against a measured 2.0×10⁻¹⁰, and at p = 24 it is 4.6×10⁻¹³ against about 2×10⁻¹⁵.

**Poles, and what ε means**

Form A_ij = K(t_i,x_j). Pivoted QR is greedy orthogonalization: take the column of largest remaining 2-norm, subtract its direction from all columns, repeat. The result is A𝒫 = QR with a permutation 𝒫, and |R_kk| is the largest remaining column norm at step k. Stop at the first r with |R_(r+1,r+1)| ≤ ε. The chosen columns A_sel define the poles x_k. Split R into blocks R₁₁ (r×r), R₁₂, R₂₂ and Q into Q₁, Q₂. Then A_sel = Q₁R₁₁, the other columns are Q₁R₁₂ + Q₂R₂₂, and with Π = [I, R₁₁⁻¹R₁₂]𝒫ᵀ

A − A_selΠ = Q₂[0, R₂₂]𝒫ᵀ  (5)

Every column of R₂₂ has norm at most ε by the stopping rule, and Q₂ preserves norms. So ε bounds the 2-norm over all fine times, and hence every entry, of each residual column.

Off the grid, let L = max Σ_j|ℓ_j| on a panel, for which the estimate L ≤ 1+(2/π)ln p is used (3.023 at p = 24; direct evaluation gives 2.986), and let P = max_j Σ_k|Π_kj|. Define R_j(t) = K(t,x_j) − Σ_kK(t,x_k)Π_kj. It is at most ε at the fine times, so its interpolant in t is at most Lε. It combines kernels with coefficients of total size at most 1+P, so it differs from its interpolant by at most δ(1+P). With π_k(x) = Σ_jΠ_kjℓ_j(x),

K(t,x) − Σ_kK(t,x_k)π_k(x) = [K(t,x) − Σ_jK(t,x_j)ℓ_j(x)] + Σ_jR_j(t)ℓ_j(x)

|left side| ≤ B = δ + L[Lε + δ(1+P)]  (6)

Integrating against ρ, the coefficients g_k = ∫π_k(βω)ρ dω make (3) correct in τ to within B∫|ρ|. The poles depend on Λ, ε and the grid, not on G.

For Λ = 5000, ε = 10⁻¹⁰, p = 24 the matrix is 624×672, r = 74 and P = 19.05. Then Lε = 3.02×10⁻¹⁰, δ(1+P) = 0.09×10⁻¹⁰ and B ≈ 3.023×3.12×10⁻¹⁰ ≈ 9.4×10⁻¹⁰. The measured off-grid error is e_best = 1.36×10⁻¹¹. P is computed, not bounded in advance; (6) holds with whatever value results. The terms in δ sum to about 3×10⁻¹¹ here, so (6) certifies nothing below that level unless p is raised.

A_selΠ has rank r, so σ_(r+1)(A) ≤ ‖R₂₂‖₂ ≤ ‖R₂₂‖_F ≤ √N ε, and r is at least the number of singular values above √N ε. That r is not wastefully large is an observation. At ε = 10⁻¹⁰ it equals the number of singular values above ε for every Λ tabulated (16, 33, 57, 81, 105), and at ε = 10⁻⁶ it is up to three smaller. From Λ = 10² upward each tabulated decade adds 24 poles at ε = 10⁻¹⁰ (other starting values of Λ scatter about this by one or two) and 15 at 10⁻⁶, a ratio of 1.6 against 10/6 for the logarithms. Halving the temperature doubles Λ and costs about 24 log₁₀2 ≈ 7 poles, whereas the number Λ/π of Matsubara frequencies below ω_max (1592 here) doubles.

**Time nodes**

Pivoted QR on the transpose of A_sel, carried through all r steps, selects r rows t_l. With 𝒦_lk = K(t_l,x_k) the coefficients follow from 𝒦g = −G(τ_l), and the fit is G̃(t) = Σ_l u_l(t)G(τ_l), u_l(t) = Σ_kK(t,x_k)(𝒦⁻¹)_kl. Write G = G_π + e, with G_π the expansion of (6). The fit reproduces G_π, which lies in the span of the poles, so G − G̃ = e(t) − Σu_l(t)e(t_l) and

|G − G̃| ≤ (1+L_τ)B∫|ρ|,  L_τ = max_t Σ_l|u_l(t)|  (7)

Sample errors of size η add at most L_τη. The condition number of 𝒦 does not enter. In the example it is 2.1×10¹², while L_τ = 11.40. One draw of random errors ±10⁻⁶ changes G̃(τ) by 4.0×10⁻⁶, inside L_τη = 1.14×10⁻⁵, and changes the g_k by as much as 8.2×10⁴; both values vary from draw to draw. The g_k are therefore not a spectral function, and (3) gives no analytic continuation to the real axis. The total bound (1+L_τ)B∫|ρ| + L_τη also shows that lowering ε far below η lowers the bound no further while r keeps growing.

The fit is linear in G, so its error for any ρ is at most E_τ∫|ρ|, with E_τ the worst error for a single pole in the window. On an independent grid dense in log t, log(1−t) and log|x|, E_τ = 4.88×10⁻¹¹, against the bound 12.4×9.4×10⁻¹⁰ ≈ 1.2×10⁻⁸. E_τ, L_τ and e_best, like E_ν, L_ν and ε_ν below, are maxima over that grid, not proved suprema. The nodes reach t = 1.31×10⁻⁷ at both ends. With 74 equispaced midpoints the first sample sits at t = 1/148, where a pole at x = 5000 is damped by e^(−5000/148); the samples carry almost no information on such a pole. A least-squares fit to these samples has a worst error of 11 over all poles in the window, for a kernel of size at most 1. The system is so ill-conditioned that this value also depends on where the solver truncates small singular values.

**Matsubara nodes: row scaling and cutoff**

Let 𝓜_lk = 1/(iν̃_l−x_k) at r chosen frequencies, b_l(x) = 1/(iν̃_l−x) the samples of one pole, and W = diag|ν̃_l|. The fitted coefficients are c = (W𝓜)⁻¹Wb, so c − π = (W𝓜)⁻¹W(b − 𝓜π). With T_l(t) = Σ_kK(t,x_k)[(W𝓜)⁻¹]_kl, the error in τ is the error of π plus Σ_lT_l|ν̃_l|(b−𝓜π)_l:

E_ν ≤ e_best + L_νε_ν,  L_ν = max_tΣ_l|T_l(t)|,  ε_ν = max|ν̃_l||(b−𝓜π)_l|  (8)

The weight |ν̃| is the natural one. By (2), b − 𝓜π is minus the transform of the residual e(t) of (6), and integration by parts gives

∫₀¹e^(iν̃t)e dt = [−e(1) − e(0) − ∫₀¹e^(iν̃t)e′dt]/(iν̃)

so |ν̃||b−𝓜π| ≤ |e(0)| + |e(1)| + ∫|e′|dt, uniformly in frequency. The node set matters through L_ν. Candidates −n_max ≤ n < n_max were selected by pivoted QR on the rows 1/(iν̃_n−x_k) and on the scaled rows |ν̃_n|/(iν̃_n−x_k). Above |n| = 200 they were thinned to at most 1000 geometrically spaced values per sign, rounded to integers with duplicates dropped. All fits were solved in scaled form, so the four cases differ in the nodes alone:

unscaled, n_max = Λ: L_ν = 270, E_ν = 1.13×10⁻⁸
unscaled, n_max = 4Λ: L_ν = 100, E_ν = 4.48×10⁻⁹
scaled, n_max = Λ: L_ν = 13, E_ν = 2.63×10⁻¹⁰
scaled, n_max = 4Λ: L_ν = 4.5, E_ν = 5.00×10⁻¹¹

ε_ν = 1.2×10⁻¹⁰ in all four, and (8) was tested in each; for the last it reads 1.4×10⁻¹¹ + 4.5×1.2×10⁻¹⁰ ≈ 5.5×10⁻¹⁰. On these thinned candidates scaling gains a factor of 43 or 90 and the larger cutoff a factor of 2.5 or 5. The factor of 5 is not a property of the cutoff: with every integer as a candidate, scaled rows at n_max = Λ do almost as well as at 4Λ, while the unscaled errors hardly change. The large gain from scaling is the robust finding; the gain from the cutoff varies with the thinning and with Λ. That pivoting on W𝓜 yields a small L_ν is plausible, because T is built from the inverse of that matrix, but it is measured here, not proved.

Unscaled selection with n_max = 20000 stops by itself at n = 5868, which exceeds Λ, so n_max = Λ excludes a node it would take. Scaled rows do not decay: |ν̃|/(iν̃−x_k) → ∓i for ν̃ → ±∞, and the limiting row samples Σg_k. The scaled selection took the edge candidates, −5000 and 4999 in one case and −20000 in the other. A test that the nodes no longer move with n_max is then unsuitable, and E_ν should be monitored. With scaled rows and n_max = 4Λ, E_ν/E_τ = 1.0. All ten frequencies from n = −5 to 4 are among the nodes, but a least-squares fit to the lowest 74 frequencies alone gives an error of 5.7, a value that again depends on where the solver truncates small singular values.

**The Dyson cycle**

Given Σ(τ) built from products of Green's functions, and ε̂ = diag(ε_p) the static mean-field part:

1. Evaluate Σ(τ_l) and solve 𝒦σ = −Σ(τ_l) for each matrix element.
2. Form Σ(iν_l) = Σ_kσ_k/(iν_l−ω_k).
3. Invert G(iν_l) = [iν_l − ε̂ − Σ(iν_l)]⁻¹ at the r frequencies.
4. Solve Σ_k|ν_l|g_k/(iν_l−ω_k) = |ν_l|G(iν_l) and evaluate (3).

Step 1 errs by at most (1+L_τ)B∫|ρ_Σ|, and step 2 by at most β times that, since |∫₀^βe^(iντ)δΣ dτ| ≤ β max|δΣ|. To first order δG = GδΣG. This δG need not have a spectral measure inside the window, so it is treated as sample noise in (8). For a positive normalized spectral matrix ‖G(iν)‖ ≤ 1/|ν| ≤ β/π, hence |ν|‖δG‖ ≤ (β/π)‖δΣ‖ and

|δG_ij(τ)| ≤ E_ν∫|ρ_ij| + L_ν(β/π) max_l‖δΣ(iν_l)‖  (9)

**Choosing ω_max**

Steps 1 and 4 require the spectra of both Σ and G inside the window. For the second-order self-energy this can be settled beforehand. Take real closed-shell Hartree–Fock orbitals. At zero temperature an electron added in orbital i with spin α couples to states with p, q filled and r emptied. Let a = (ip|qr), b = (iq|pr), with primes for i → j. For spins pα, qβ, rβ the amplitude is a, and each ordered pair (p,q) is a distinct state, giving Σaa′. For all spins α it is a−b, each state appears twice among ordered pairs, and ½Σ(a−b)(a′−b′) = Σ(aa′−ab′) after relabeling p ↔ q, which swaps a and b. The residue is a(2a′−b′). The finite-temperature model used here attaches it to three propagators G⁰_p(τ) = −K(τ/β,βε_p):

Σ_ij(τ) = Σ_pqr (ip|qr)[2(jp|qr) − (jq|pr)] G⁰_p(τ)G⁰_q(τ)G⁰_r(β−τ)  (10)

With f the Fermi function and f̄ = 1−f, K(τ/β,βε) = f̄e^(−ετ) and K(1−τ/β,βε) = fe^(ετ). The product is −f̄_pf̄_qf_r e^(−Eτ) with E = ε_p+ε_q−ε_r. Write e^(−Eτ) = (1+e^(−βE))K(τ/β,βE) and use f̄e^(−βε) = f, fe^(βε) = f̄. The product becomes −wK(τ/β,βE), with

w = f̄_pf̄_qf_r + f_pf_qf̄_r

This has the form (1), with a pole at E. As T → 0 the first term selects the two-particle one-hole states counted above and the second the two-hole one-particle states. The poles run from 2ε_min−ε_max to 2ε_max−ε_min, up to three times the largest |ε_p|.

Because w and E are symmetric in p, q, the residue may be symmetrized to aa′+bb′−½(ab′+ba′) = ¼(a+b)(a′+b′) + ¾(a−b)(a′−b′), as comparing coefficients shows (¼+¾ = 1, ¼−¾ = −½). So Σ(z) = V(z−Ê)⁻¹Vᵀ, where V has columns ½√w(a+b) and √(3w/4)(a−b) and Ê lists each E twice. Let H have blocks ε̂, V, Vᵀ, Ê. Solving (z−H)(y₁,y₂) = (s,0) gives y₂ = (z−Ê)⁻¹Vᵀy₁ and then [z−ε̂−Σ(z)]y₁ = s. The Dyson G is thus the orbital block of (z−H)⁻¹, with poles at the eigenvalues λ_s and residues U_isU_js. The off-diagonal part of H has norm ‖V‖₂, and max|E| ≥ max|ε_p| (take q = r), so the triangle inequality gives

|λ| ≤ max|E| + ‖V‖₂  (11)

An ω_max above this covers a one-shot calculation. In a self-consistent loop the new G feeds back into (10), the argument bounds no final support, and the window has to be checked by enlarging it. Weight outside the window is not covered by ε: a unit pole at x = 2Λ is fitted with error 1.0×10⁻⁴.

**Worked example: water**

The level is RHF/STO-3G with one-shot Σ from (10), R(OH) = 1.81 bohr, angle 104.5°, β = 100 Ha⁻¹ (3158 K) and μ = 0.106941 Ha at mid-gap. The orbital energies relative to μ run from −20.3488 to 0.6347 Ha, with the frontier pair at ∓0.4982 Ha.

Window. E_min = 2(−20.3488) − 0.6347 = −41.332 Ha and E_max = 2(0.6347) + 20.3488 = 21.618 Ha. With ‖V‖₂ = 0.7637 Ha, (11) gives 42.10 Ha, so ω_max = 50 Ha, Λ = 5000 and r = 74 are safe in this basis. A larger basis raises ε_max, and (11) has to be evaluated again. H has dimension 7 + 2×7³ = 693, and its diagonalization is the reference, which solves the same model without DLR poles or nodes. Its eigenvalue range equals that of E to the three printed decimals. Every E is a diagonal element of H and so lies between the smallest and largest eigenvalue; the coupling V can only push the extremes outward, and here it does so by less than 10⁻³ Ha, far inside the allowance ‖V‖₂ in (11).

Accuracy. By the Cauchy–Schwarz inequality Σ|V_iaV_ja| ≤ max_i‖V_i‖² = 0.5799 Ha² bounds ∫|ρ_Σ|. The largest absolute errors over all elements are 1.3×10⁻¹² Ha² in Σ(τ), 3.2×10⁻¹² Ha in Σ(iν_l) and 3.8×10⁻¹¹ in G(τ), whose elements are at most 1. In (9), ∫|ρ_ij| ≤ 1 and ‖δΣ‖ ≤ 7×3.2×10⁻¹² Ha, so the bound is 5×10⁻¹¹ + 4.5×(100/π)×2.2×10⁻¹¹ ≈ 3×10⁻⁹. With ω_max = 21 Ha, taken from G⁰ alone, r falls to 63 and the error of Σ(τ) rises to 4.9×10⁻⁶ Ha². Eleven poles are saved and six digits are lost in the maximum error of Σ(τ). Quantities that integrate over τ suffer less in absolute terms: the second-order energy below stays correct to better than 10⁻⁹ Ha with the narrow window.

Energy. For a unit pole at a, antiperiodicity gives (1/β)Σ_n e^(iν0⁺)/(iν−a) = G(0⁻) = −G(β⁻) = K(1,βa) = f(a). The partial fraction 1/[(iν−a)(iν−b)] = [1/(iν−a) − 1/(iν−b)]/(a−b) then yields

(1/β)Σ_n 1/[(iν−a)(iν−b)] = (f(a)−f(b))/(a−b)  (12)

Apply it to the spatial trace of G⁰Σ, dropping terms of order e^(−β·gap/2) = 2.3×10⁻²². Let i, j be occupied, c, d virtual and D = ε_i+ε_j−ε_c−ε_d. An occupied i pairs with poles E = ε_c+ε_d−ε_j > 0 through (1−0)/(ε_i−E) = 1/D and residue (ic|dj)[2(ic|dj)−(id|cj)], which sums to the closed-shell E_MP2. A virtual c pairs with E = ε_i+ε_j−ε_d < 0 through (0−1)/(ε_c−E) = 1/D and gives E_MP2 again. Pairs on the same side of μ have f(a)−f(b) ≈ 0. With Σ in the form (3),

E_MP2 = ½ Σ_pΣ_k σ_k,pp (f(ε_p)−f(ω_k))/(ε_p−ω_k)

The result is −0.0355455987 Ha (−0.9672 eV), and the direct MP2 sum agrees to 10⁻¹⁴ Ha, which tests the sign and spin factors of (10). The agreement can be closer than the largest error of Σ(τ) suggests, because the energy depends on a weighted integral of that error over τ. The weighted average of its size lies well below its maximum, and parts of opposite sign cancel.

Density. From G(β⁻) = −Σ f(λ_s)U_isU_js the spin-summed density matrix is −2G(β⁻). Its trace is 9.99998799 by both routes, so the deficit of 1.2×10⁻⁵ electrons belongs to the one-shot model, not to the representation. The natural occupations range from 2.00000 to 1.98734, with 0.01349 and 0.01255 in the two virtual-like orbitals. Since K(0,x)+K(1,x) = 1, Σ_kg_k = −G(0⁺)−G(β⁻) is the unit matrix, met to 6.8×10⁻¹². The g_k of the highest occupied orbital H, fitted at the Matsubara nodes, range from −0.506 to 0.682 although its spectral function is positive; these values depend on the nodes used in the fit.

Quasiparticle. Energies can still be read from G(τ). G_HH(β−τ′) = −Σ_sU_Hs²f(λ_s)e^(λ_sτ′). For τ′ large against the inverse distance to the deeper poles that have U_Hs ≠ 0 and small against β, so that poles above μ stay suppressed by e^(−λ(β−τ′)), the highest hole pole dominates: G_HH ≈ −Ze^(E_qpτ′). From τ′ = 12 and 18,

E_qp = (1/6) ln(5.751364×10⁻⁴/6.778147×10⁻³) = −2.46685/6 = −0.411142 Ha

Z = 6.778147×10⁻³ × e^(12×0.411142) = 0.94144

Both match the diagonalization to the digits shown. Such short τ′ suffice because of symmetry: the quasiparticle pole of the next orbital lies less than 0.1 Ha deeper but has U_Hs = 0, and the nearest pole with weight on H is a two-hole one-particle satellite more than 1 Ha deeper. Without that symmetry much longer τ′ would be needed. The ionization energy is 0.411142 − 0.106941 = 0.30420 Ha (8.28 eV), against 0.39122 Ha (10.65 eV) from Koopmans' theorem. The measured value is roughly 13 eV, so the correction moves away from experiment. The level omits basis completeness, higher orders and self-consistency, and which omission dominates is not examined here. Both ionization energies and E_MP2 are minimal-basis values, not converged properties of water, and their digits describe the model only. An ε near 10⁻¹⁰ controls how well the model is solved, not the model. It does limit τ′, because an absolute error of order 10⁻¹¹ must stay small against e^(E_qpτ′).

**Second case: a metal with a nonlinear equation**

The same nodes were used for G = 1/(iν − c²G), that is Σ = c²G, with c = 1 Ha. The quadratic c²G² − zG + 1 = 0 has the root G = [z − √(z²−4c²)]/(2c²) that falls as 1/z, and ρ = −Im G(ω+i0)/π = √(4c²−ω²)/(2πc²) on |ω| ≤ 2c, continuous and gapless. At the fixed point G = −iγ with cγ < 1, and the map F(G) = 1/(iν−c²G) has slope c²F² = −c²γ², which nears −1 at low frequency. Mixing old and new values equally changes the slope to (1−c²γ²)/2 < ½; the iteration converged in 38 steps. The fitted G(τ) agrees with quadrature of (1) to 9.7×10⁻¹³, inside E_ν∫ρ. At τ = β/2, K = 1/(2cosh(x/2)), and the substitution y = e^(x/2) turns its integral over x into ∫₀^∞2dy/(1+y²) = π. For βc ≫ 1 this gives G(β/2) ≈ −πρ(0)/β = −1/(βc) = −0.01. The computed −0.009998766 is slightly smaller in size, as ρ decreases away from ω = 0. The window of 50 Ha is 25 times the band edge here, and the excess costs poles at the logarithmic rate found above.

Values computed for the example and the checks

```
beta = 100 1/Ha (T = 3158 K), wmax = 50 Ha, Lam = 5000
eps = 1e-10, p = 24, Matsubara count with |nu|<wmax = 1592
p = 6: interp error x 1.0e-05, t 1.0e-05, bound delta 9.1e-03
p = 12: interp error x 2.0e-10, t 2.0e-10, bound delta 3.4e-06
p = 24: interp error x 2.3e-15, t 2.4e-15, bound delta 4.6e-13
Lam = 1e+01:  eps 1e-06: r = 12, #(sigma>eps) = 12;  eps 1e-10: r = 16, #(sigma>eps) = 16;
Lam = 1e+02:  eps 1e-06: r = 24, #(sigma>eps) = 25;  eps 1e-10: r = 33, #(sigma>eps) = 33;
Lam = 1e+03:  eps 1e-06: r = 39, #(sigma>eps) = 40;  eps 1e-10: r = 57, #(sigma>eps) = 57;
Lam = 1e+04:  eps 1e-06: r = 54, #(sigma>eps) = 56;  eps 1e-10: r = 81, #(sigma>eps) = 81;
Lam = 1e+05:  eps 1e-06: r = 69, #(sigma>eps) = 72;  eps 1e-10: r = 105, #(sigma>eps) = 105;
fine matrix 624 x 672, r = 74, max residual column = 8.31e-11
poles: 36 negative; x range -4997.3 to 4997.3; min |x| 0.031
time nodes: min t 1.31e-07, min 1-t 1.31e-07, 38 below 1/2
L = 3.023 (measured 2.986), P = 19.05, max|Pi| = 1.36
B = 9.43e-10, measured off-grid error e_best = 1.36e-11
L_tau = 11.40, cond(time matrix) = 2.1e+12, E_tau = 4.88e-11
scaled False, nmax 5000: n -3742 to 3123, L_nu 2.7e+02, eps_nu 1.2e-10, E_nu 1.13e-08
scaled False, nmax 20000: n -3736 to 5868, L_nu 1.0e+02, eps_nu 1.2e-10, E_nu 4.48e-09
scaled True, nmax 5000: n -5000 to 4999, L_nu 1.3e+01, eps_nu 1.2e-10, E_nu 2.63e-10
scaled True, nmax 20000: n -20000 to 6346, L_nu 4.5e+00, eps_nu 1.2e-10, E_nu 5.00e-11
adopted nodes: 10 in -5..4, 37 negative, E_nu/E_tau = 1.0
error: equispaced times 1.11e+01, lowest r freqs 5.70e+00, pole at 2Lam 1.01e-04
noise 1e-06: change in G(tau) 4.01e-06, change in g_k 8.21e+04
semicircle c = 1 Ha: 38 iterations, G(beta/2) = -0.009998766, max error 9.7e-13
H2O: R = 1.81 bohr, angle = 104.5 deg, E_RHF = -74.963022 Ha, mu = 0.106941 Ha
eps_p - mu (Ha): -20.3488 -1.3751 -0.7245 -0.5599 -0.4982 0.4982 0.6347
exp(-beta*gap/2) = 2.3e-22
Sigma poles -41.332 to 21.618 Ha, ||V|| = 0.7637 Ha, upfolded size 693
G poles -41.332 to 21.618 Ha
max Sigma weight = 0.5799 Ha^2; error Sigma(tau) 1.3e-12 Ha^2, Sigma(i nu) 3.2e-12 Ha
max error G(tau), all elements = 3.8e-11
wmax = 21 Ha (r = 63): error Sigma(tau) = 4.9e-06 Ha^2
E_MP2: DLR -0.0355455987 Ha, pyscf -0.0355455987 Ha (-0.9672 eV), diff 9.6e-15
N: DLR 9.99998799, upfolded 9.99998799
natural occupations: 2.00000 1.99898 1.99836 1.98926 1.98734 0.01349 0.01255
sum rule error 6.8e-12; HOMO g_k from -0.506 to 0.682
G_HH(beta-12) = -6.778147e-03, G_HH(beta-18) = -5.751364e-04
E_qp - mu: decay -0.411142 Ha, upfolded -0.411142 Ha; Z: 0.94144, 0.94144
ionization: Koopmans 0.39122 Ha (10.646 eV), Dyson 0.30420 Ha (8.278 eV)
```
